# Electron and Hole Ionization Coefficients from Two Avalanche Gains: a numerical check

```python
"""
Result under test: in a uniform avalanche layer of width W, the electron and
hole ionization coefficients alpha and beta follow from the pure-injection
multiplications M_n (electrons enter at x=0) and M_p (holes enter at x=W):
  alpha = (M_n-1) ln(M_n/M_p) / (W (M_n-M_p)),
  beta  = (M_p-1) ln(M_n/M_p) / (W (M_n-M_p)).
Electrons drift towards +x, holes towards -x. Lengths are in cm, coefficients
in 1/cm and fields in MV/cm unless a name or comment says otherwise.
GaN material parameters are assumed values, used only to size effects; published
ionization coefficients for GaN differ widely, and the results depend on the choice.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, fsolve
from scipy.special import exprel

width = 1.0e-4
gain_n, gain_p = 2.0, 3.0


def coefficients(m_n, m_p, length):
    """Invert the two gains; the equal-gain limit is included."""
    r = m_n / m_p - 1.0
    log_ratio = np.log1p(r) / r if r != 0.0 else 1.0
    common = log_ratio / (m_p * length)
    return (m_n - 1.0) * common, (m_p - 1.0) * common


def electron_current(alpha_x, beta_x, start, total, x_start, x_end):
    """Integrate the electron current for a given constant total current."""
    def slope(x, current):
        a, b = alpha_x(x), beta_x(x)
        return (a - b) * current + b * total
    sol = solve_ivp(slope, (x_start, x_end), [start], rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[0, -1]


def gains_from_currents(alpha_x, beta_x):
    """Gains from the two boundary conditions, with total current one."""
    primary_n = electron_current(alpha_x, beta_x, 1.0, 1.0, width, 0.0)
    end_n = electron_current(alpha_x, beta_x, 0.0, 1.0, 0.0, width)
    return 1.0 / primary_n, 1.0 / (1.0 - end_n)


def constant_gains(a, b):
    return gains_from_currents(lambda x: a, lambda x: b)


alpha, beta = coefficients(gain_n, gain_p, width)
delta = (alpha - beta) * width

# The inversion must recover coefficients used in the current equation.
for a, b in [(alpha, beta), (7000.0, 2000.0), (500.0, 9000.0), (5000.0, 5000.0)]:
    m_n, m_p = constant_gains(a, b)
    assert np.allclose(coefficients(m_n, m_p, width), (a, b), rtol=1e-6)
check_n, check_p = constant_gains(alpha, beta)
assert abs(check_n - gain_n) < 1e-7 and abs(check_p - gain_p) < 1e-7
assert abs(alpha - 4.1e3) < 50.0 and abs(beta - 8.1e3) < 50.0


def simulated_gain(start_electron, trials, rng):
    """Count pairs in a branching process with exponential free paths."""
    pairs = np.zeros(trials)
    trial = np.arange(trials)
    electron = np.full(trials, start_electron)
    position = np.full(trials, 0.0 if start_electron else width)
    while trial.size:
        path = rng.exponential(size=trial.size) / np.where(electron, alpha, beta)
        position = position + np.where(electron, path, -path)
        inside = (position > 0.0) & (position < width)
        trial, electron, position = trial[inside], electron[inside], position[inside]
        pairs += np.bincount(trial, minlength=trials)
        count = trial.size
        trial = np.tile(trial, 3)
        position = np.tile(position, 3)
        electron = np.concatenate(
            [electron, np.ones(count, dtype=bool), np.zeros(count, dtype=bool)])
    return 1.0 + pairs.mean(), pairs.std(ddof=1) / np.sqrt(trials)


rng = np.random.default_rng(2718)
mc_n, error_n = simulated_gain(True, 100000, rng)
mc_p, error_p = simulated_gain(False, 100000, rng)
assert abs(mc_n - gain_n) < 4.5 * error_n
assert abs(mc_p - gain_p) < 4.5 * error_p

# Rough GaN setting; the coefficients are anchored to the extracted values.
field = 2.8
slope_n, slope_p = 35.0, 18.0
voltage = field * 1e6 * width


def alpha_field(f):
    return alpha * np.exp(-slope_n * (1.0 / f - 1.0 / field))


def beta_field(f):
    return beta * np.exp(-slope_p * (1.0 / f - 1.0 / field))


def breakdown_function(f):
    a, b = alpha_field(f), beta_field(f)
    return 1.0 - b * width * exprel((a - b) * width)


breakdown_field = brentq(breakdown_function, field, 3.1)
a_bd, b_bd = alpha_field(breakdown_field), beta_field(breakdown_field)
assert abs(1.0 - electron_current(lambda x: a_bd, lambda x: b_bd,
                                  0.0, 1.0, 0.0, width)) < 1e-7
assert abs(electron_current(lambda x: a_bd, lambda x: b_bd,
                            1.0, 1.0, width, 0.0)) < 1e-7

# Doping: the field is highest at the p side, where electrons enter.
doping = 1e16
permittivity = 9.0 * const.epsilon_0 / 100.0  # F/cm
field_drop = const.e * doping * width / permittivity / 1e6


def sloping_field(x):
    return field + field_drop * (0.5 - x / width)


doped_n, doped_p = gains_from_currents(
    lambda x: alpha_field(sloping_field(x)), lambda x: beta_field(sloping_field(x)))
exponent = quad(lambda s: width * (alpha_field(sloping_field(s * width))
                                   - beta_field(sloping_field(s * width))), 0, 1)[0]
assert abs(doped_n / doped_p - np.exp(exponent)) < 1e-7
doped_alpha, doped_beta = coefficients(doped_n, doped_p, width)

# Dead space: renewal equations for the mean number of carriers.
threshold_ev = 5.0
dead_length = threshold_ev / (field * 1e6)
cells = 560
dead_cells = int(round(cells * dead_length / width))
assert abs(dead_cells / cells - dead_length / width) < 1e-10


def renewal_gains(scaled_rates, skip):
    """Rates are per layer width; no ionization occurs in the first skip cells."""
    h = 1.0 / cells
    index = np.arange(cells + 1)
    distance = index[None, :] - index[:, None] - skip

    def kernel_and_survival(rate):
        kernel = np.where(distance >= 0,
                          rate * h * np.exp(-rate * h * np.maximum(distance, 0)), 0.0)
        kernel[distance == 0] *= 0.5
        kernel[:, -1] *= 0.5
        kernel[cells - skip, -1] = 0.0
        survival = np.exp(-rate * h * np.maximum(cells - index - skip, 0))
        return kernel, survival

    kernel_n, survival_n = kernel_and_survival(scaled_rates[0])
    kernel_p, survival_p = kernel_and_survival(scaled_rates[1])
    kernel_p, survival_p = kernel_p[::-1, ::-1], survival_p[::-1]
    identity = np.eye(cells + 1)
    matrix = np.block([[identity - 2 * kernel_n, -kernel_n],
                       [-kernel_p, identity - 2 * kernel_p]])
    mean = np.linalg.solve(matrix, np.concatenate([survival_n, survival_p]))
    from_n, from_p = mean[:cells + 1], mean[cells + 1:]
    return np.array([(from_n[0] + from_p[0]) / 2, (from_n[-1] + from_p[-1]) / 2])


local_rates = np.array([alpha, beta]) * width
target = np.array([gain_n, gain_p])
assert np.allclose(renewal_gains(local_rates, 0), target, atol=1e-4)
dead_gains = renewal_gains(local_rates, dead_cells)
dead_rates, _, status, message = fsolve(
    lambda rates: renewal_gains(rates, dead_cells) - target,
    local_rates, full_output=True)
assert status == 1, message
assert np.allclose(renewal_gains(dead_rates, dead_cells), target, atol=1e-6)
dead_alpha, dead_beta = dead_rates / width

# Injection impurity: five percent of the primary current is the wrong carrier,
# entering at the opposite edge, so that it crosses the whole layer.
impurity = 0.05
mixed_n = (1 - impurity) * gain_n + impurity * gain_p
mixed_p = (1 - impurity) * gain_p + impurity * gain_n
mixed_total = brentq(lambda total: electron_current(
    lambda x: alpha, lambda x: beta, 1 - impurity, total, 0.0, width)
    - (total - impurity), 1.0, 5.0)
assert abs(mixed_total - mixed_n) < 1e-6
mixed_alpha, mixed_beta = coefficients(mixed_n, mixed_p, width)
baseline_factor = 1.05
base_alpha, base_beta = coefficients(
    baseline_factor * gain_n, baseline_factor * gain_p, width)

# Temperature: a rough fractional rise of the field scale of ionization.
hot_temperature, reference_temperature, field_rise = 425.0, 300.0, 2e-4
equivalent_field = field / (1 + field_rise * (hot_temperature - reference_temperature))
hot_alpha, hot_beta = alpha_field(equivalent_field), beta_field(equivalent_field)
hot_n, hot_p = constant_gains(hot_alpha, hot_beta)

# Two-band WKB tunnelling, in SI units.
gap_ev, reduced_mass_ratio = 3.4, 0.17
gap = gap_ev * const.e
mass = reduced_mass_ratio * const.m_e
force = const.e * field * 1e8
tunnel_exponent = np.pi * np.sqrt(mass) * gap**1.5 / (2 * const.hbar * force)
tunnel_rate = (force**2 * np.sqrt(mass) / (2 * np.pi**3 * const.hbar**2 * np.sqrt(gap))
               * np.exp(-tunnel_exponent))


def barrier_exponent(k_squared):
    """Twice the decay integral through the gap at a transverse wavenumber."""
    radius = np.sqrt(gap**2 / 4 + gap * const.hbar**2 * k_squared / (4 * mass))
    area = quad(lambda u: np.sqrt(max(1 - u * u, 0.0)), -1, 1)[0]
    return 4 * np.sqrt(mass / gap) * radius**2 * area / (const.hbar * force)


k_scale = force * np.sqrt(mass / gap) / const.hbar
base_exponent = barrier_exponent(0.0)
transverse = quad(lambda t: np.exp(base_exponent - barrier_exponent(t * k_scale)),
                  0, 30)[0] * k_scale / (4 * np.pi)
direct_rate = force / (np.pi * const.hbar) * transverse * np.exp(-base_exponent)
assert abs(direct_rate / tunnel_rate - 1) < 1e-5
tunnel_current = const.e * tunnel_rate * width / 100.0 / 1e4  # A/cm2

# Upper estimate of the field change from the charge of the multiplied current.
primary_current, drift_speed = 1e-3, 1e7  # A/cm2, cm/s
charge_field = gain_p * primary_current * width / (permittivity * drift_speed) / 1e6
assert tunnel_current < 1e-3 * primary_current
assert charge_field < 1e-3 * field_drop


def percent(new, old):
    return 100 * (new / old - 1)


print(f"Layer width: {width * 1e4:.1f} um")
print(f"Input gains M_n, M_p: {gain_n:.1f}, {gain_p:.1f}")
print(f"delta = (alpha-beta)W: {delta:.6f}")
print(f"alpha W, beta W: {alpha * width:.6f}, {beta * width:.6f}")
print(f"alpha, beta: {alpha:.1f}, {beta:.1f} 1/cm")
print(f"alpha, beta converted: {alpha * 1e-4:.4f}, {beta * 1e-4:.4f} 1/um")
print(f"beta/alpha: {beta / alpha:.4f}")
print(f"Gains from current equation: {check_n:.6f}, {check_p:.6f}")
print(f"Simulated M_n: {mc_n:.4f}, standard error {error_n:.4f}")
print(f"Simulated M_p: {mc_p:.4f}, standard error {error_p:.4f}")
print(f"Wrong single-carrier estimates ln(M)/W: {np.log(gain_n) / width:.1f}, "
      f"{np.log(gain_p) / width:.1f} 1/cm")
print(f"Rough GaN field and layer voltage: {field:.2f} MV/cm, {voltage:.1f} V")
print(f"Rough slopes b_n, b_p: {slope_n:.1f}, {slope_p:.1f} MV/cm")
print(f"Breakdown field: {breakdown_field:.3f} MV/cm")
print(f"Breakdown voltage: {breakdown_field * 1e6 * width:.1f} V")
print(f"Field margin to breakdown: {percent(breakdown_field, field):.2f} %")
print(f"Doping: {doping:.1e} 1/cm3; relative permittivity: "
      f"{permittivity * 100 / const.epsilon_0:.1f}")
print(f"Field drop from doping: {field_drop:.3f} MV/cm")
print(f"Gains in doped layer M_n, M_p: {doped_n:.3f}, {doped_p:.3f}")
print(f"Doping error in extracted alpha, beta: {percent(doped_alpha, alpha):+.2f}, "
      f"{percent(doped_beta, beta):+.2f} %")
print(f"Threshold energy: {threshold_ev:.1f} eV; dead length: {dead_length * 1e7:.2f} nm")
print(f"Gains with dead space at unchanged rates: {dead_gains[0]:.4f}, {dead_gains[1]:.4f}")
print(f"Refitted post-dead-space rates: {dead_alpha:.1f}, {dead_beta:.1f} 1/cm")
print(f"Change of these rates from local values: {percent(dead_alpha, alpha):+.2f}, "
      f"{percent(dead_beta, beta):+.2f} %")
print(f"Injection impurity: {100 * impurity:.1f} %")
print(f"Gains with impure injection: {mixed_n:.3f}, {mixed_p:.3f}")
print(f"Impurity error in alpha, beta: {percent(mixed_alpha, alpha):+.2f}, "
      f"{percent(mixed_beta, beta):+.2f} %")
print(f"Common gain overestimate: {percent(baseline_factor, 1):.1f} %")
print(f"Baseline error in alpha, beta: {percent(base_alpha, alpha):+.2f}, "
      f"{percent(base_beta, beta):+.2f} %")
print(f"Reference and hot temperatures: {reference_temperature:.0f}, {hot_temperature:.0f} K")
print(f"Rough fractional field-scale rise: {field_rise:.1e} 1/K")
print(f"Hot alpha, beta: {hot_alpha:.1f}, {hot_beta:.1f} 1/cm")
print(f"Hot gains M_n, M_p: {hot_n:.3f}, {hot_p:.3f}")
print(f"Rough gap: {gap_ev:.1f} eV; reduced mass: {reduced_mass_ratio:.2f} electron masses")
print(f"Tunnelling exponent: {tunnel_exponent:.2f}")
print(f"Tunnelling current density: {tunnel_current:.2e} A/cm2")
print(f"Assumed primary current density: {primary_current:.1e} A/cm2")
print(f"Assumed carrier speed: {drift_speed:.1e} cm/s")
print(f"Upper estimate of field change from mobile charge: {charge_field:.2e} MV/cm")
print("ALL CHECKS PASSED")
```

Printed output:

```
Layer width: 1.0 um
Input gains M_n, M_p: 2.0, 3.0
delta = (alpha-beta)W: -0.405465
alpha W, beta W: 0.405465, 0.810930
alpha, beta: 4054.7, 8109.3 1/cm
alpha, beta converted: 0.4055, 0.8109 1/um
beta/alpha: 2.0000
Gains from current equation: 2.000000, 3.000000
Simulated M_n: 2.0054, standard error 0.0077
Simulated M_p: 2.9998, standard error 0.0109
Wrong single-carrier estimates ln(M)/W: 6931.5, 10986.1 1/cm
Rough GaN field and layer voltage: 2.80 MV/cm, 280.0 V
Rough slopes b_n, b_p: 35.0, 18.0 MV/cm
Breakdown field: 2.973 MV/cm
Breakdown voltage: 297.3 V
Field margin to breakdown: 6.19 %
Doping: 1.0e+16 1/cm3; relative permittivity: 9.0
Field drop from doping: 0.201 MV/cm
Gains in doped layer M_n, M_p: 1.991, 2.967
Doping error in extracted alpha, beta: -0.12, -0.86 %
Threshold energy: 5.0 eV; dead length: 17.86 nm
Gains with dead space at unchanged rates: 1.9160, 2.8066
Refitted post-dead-space rates: 4189.1, 8503.6 1/cm
Change of these rates from local values: +3.32, +4.86 %
Injection impurity: 5.0 %
Gains with impure injection: 2.050, 2.950
Impurity error in alpha, beta: +4.73, -2.75 %
Common gain overestimate: 5.0 %
Baseline error in alpha, beta: +4.76, +2.38 %
Reference and hot temperatures: 300, 425 K
Rough fractional field-scale rise: 2.0e-04 1/K
Hot alpha, beta: 2966.4, 6905.4 1/cm
Hot gains M_n, M_p: 1.571, 2.330
Rough gap: 3.4 eV; reduced mass: 0.17 electron masses
Tunnelling exponent: 52.53
Tunnelling current density: 3.82e-13 A/cm2
Assumed primary current density: 1.0e-03 A/cm2
Assumed carrier speed: 1.0e+07 cm/s
Upper estimate of field change from mobile charge: 3.76e-08 MV/cm
ALL CHECKS PASSED
```
